# Optimal Finite-Difference Steps for Noisy Energies, with SCF and Integral Thresholds: test program

```python
"""Optimal central-difference steps for noisy energies, and SCF/integral thresholds.

Result under test, to leading order for small energy errors of size at most eps:
  gradient  step (3 eps/M3)^(1/3),  least worst-case error 1.5 eps/step
  curvature step (48 eps/M4)^(1/4), least worst-case error 2 sqrt(eps M4/3)
M3, M4: absolute third and fourth derivatives of the energy E(R).
Near the energy minimum, to leading order:
SCF energy excess <= |G|^2/(2 lam): G orbital gradient, lam lowest eigenvalue
of the orbital Hessian. Two-electron integral errors <= theta change the energy
by at most S theta to first order, S = 0.75 (sum |D|)^2, D the density matrix.
Example: HF molecule, RHF/6-31G. Atomic units: hartree (Eh) and bohr.
"""
from itertools import product
import numpy as np
from numpy.polynomial import Chebyshev
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

R0 = 1.74
NOCC = 5
PM_PER_BOHR = physical_constants["Bohr radius"][0] * 1e12


def rhf_object(R, theta=0.0):
    """RHF object; theta > 0 rounds each two-electron integral to within theta."""
    mol = gto.M(atom=[["F", (0.0, 0.0, 0.0)], ["H", (0.0, 0.0, R)]],
                unit="Bohr", basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    eri = mol.intor("int2e", aosym="s8")
    if theta > 0:
        eri = 2 * theta * np.round(eri / (2 * theta))
    mf._eri = eri
    return mf


def iterate(mf, gstop):
    """Damped SCF iterations, stopped when the orbital gradient norm < gstop."""
    mol, hcore, overlap = mf.mol, mf.get_hcore(), mf.get_ovlp()
    dm = np.asarray(mf.get_init_guess(mol, "minao"))
    fock_mix = hcore + np.asarray(mf.get_veff(mol, dm))
    history = []
    for _ in range(400):
        C = eigh(fock_mix, overlap)[1]
        dm = 2 * C[:, :NOCC] @ C[:, :NOCC].T
        veff = np.asarray(mf.get_veff(mol, dm))
        fock = hcore + veff
        energy = np.sum(dm * (hcore + 0.5 * veff)) + mol.energy_nuc()
        G = 4 * C[:, NOCC:].T @ fock @ C[:, :NOCC]
        history.append((energy, G, C, fock))
        if np.linalg.norm(G) < gstop:
            return history
        fock_mix = 0.75 * fock + 0.25 * fock_mix
    raise RuntimeError("SCF iterations did not converge")


def orbital_hessian(C, fock, eri):
    """Second derivatives of the RHF energy for real occupied-virtual rotations."""
    mo = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, C, C, C, C, optimize=True)
    f = C.T @ fock @ C
    o, v = slice(0, NOCC), slice(NOCC, None)
    nv = C.shape[1] - NOCC
    H = np.einsum("ab,ij->aibj", f[v, v], np.eye(NOCC))
    H = H - np.einsum("ij,ab->aibj", f[o, o], np.eye(nv))
    H = H + 4 * mo[v, o, v, o] - mo[v, v, o, o].transpose(0, 2, 1, 3)
    H = H - mo[v, o, v, o].transpose(0, 3, 2, 1)
    return 4 * H.reshape(nv * NOCC, nv * NOCC)


# Accurate curve: polynomial fitted to energies, checked by analytic gradients
ref = rhf_object(R0)
E0 = ref.kernel()
D0 = np.asarray(ref.make_rdm1())
half = 0.4
nodes = R0 + half * np.cos(np.pi * (np.arange(17) + 0.5) / 17)
node_energy, node_gradient = [], []
for R in nodes:
    mf = rhf_object(R)
    node_energy.append(mf.kernel(dm0=D0) - E0)
    node_gradient.append(mf.nuc_grad_method().kernel()[1, 2])
domain = [R0 - half, R0 + half]
curve = Chebyshev.fit(nodes, node_energy, 14, domain=domain)
slope_curve = Chebyshev.fit(nodes, node_gradient, 13, domain=domain)
d1, d2, d3, d4 = [float(curve.deriv(n)(R0)) for n in (1, 2, 3, 4)]
assert abs(d1 - slope_curve(R0)) < 1e-6
assert abs(d2 - slope_curve.deriv(1)(R0)) < 1e-5
assert abs(d3 / slope_curve.deriv(2)(R0) - 1) < 1e-3
assert abs(d4 / slope_curve.deriv(3)(R0) - 1) < 5e-3
M3, M4 = abs(d3), abs(d4)
print(f"HF molecule RHF/6-31G, R0 = {R0} bohr, E = {E0:.6f} Eh")
print(f"E' = {d1:.6f} Eh/bohr (analytic {slope_curve(R0):.6f})")
print(f"E'' = {d2:.5f} Eh/bohr^2")
print(f"E''' = {d3:.4f} Eh/bohr^3, E'''' = {d4:.3f} Eh/bohr^4")


def step_g(eps):
    return (3 * eps / M3) ** (1 / 3)


def step_k(eps):
    return (48 * eps / M4) ** 0.25


def worst_gradient(eps, h):
    bare = (curve(R0 + h) - curve(R0 - h)) / (2 * h) - d1
    return np.max([np.abs(bare + eps * (a - b) / (2 * h))
                   for a, b in product((-1, 1), repeat=2)], axis=0)


def worst_curvature(eps, h):
    bare = (curve(R0 + h) - 2 * curve(R0) + curve(R0 - h)) / h**2 - d2
    return np.max([np.abs(bare + eps * (a - 2 * b + c) / h**2)
                   for a, b, c in product((-1, 1), repeat=3)], axis=0)


# Direct search for the best step, with all signs of the noise enumerated
h_scan = np.geomspace(1e-4, 0.35, 6001)
eps_list = np.array([1e-10, 1e-9, 1e-8, 1e-7, 1e-6])
best_g, best_k = [], []
print("Scan: eps/Eh | gradient h/bohr, error | curvature h/bohr, error")
for eps in eps_list:
    err_g, err_k = worst_gradient(eps, h_scan), worst_curvature(eps, h_scan)
    ig, ik = np.argmin(err_g), np.argmin(err_k)
    best_g.append(h_scan[ig])
    best_k.append(h_scan[ik])
    assert abs(h_scan[ig] / step_g(eps) - 1) < 0.02
    assert abs(h_scan[ik] / step_k(eps) - 1) < 0.02
    assert abs(err_g[ig] / (1.5 * eps / step_g(eps)) - 1) < 0.01
    assert abs(err_k[ik] / (2 * np.sqrt(eps * M4 / 3)) - 1) < 0.01
    print(f"  {eps:.0e} | {h_scan[ig]:.5f}, {err_g[ig]:.2e}"
          f" | {h_scan[ik]:.5f}, {err_k[ik]:.2e}")
power_g = np.polyfit(np.log(eps_list), np.log(best_g), 1)[0]
power_k = np.polyfit(np.log(eps_list), np.log(best_k), 1)[0]
assert abs(power_g - 1 / 3) < 0.003 and abs(power_k - 1 / 4) < 0.003
print(f"Fitted powers of eps: gradient {power_g:.4f}, curvature {power_k:.4f}")
eps = 1e-6
print(f"Formula steps at eps = 1e-6 Eh: gradient {step_g(eps):.5f},"
      f" curvature {step_k(eps):.5f} bohr")
for name, worst, h, expected in (
        ("gradient", worst_gradient, step_g(eps), (17 / 12, 5 / 3)),
        ("curvature", worst_curvature, step_k(eps), (17 / 8, 17 / 8))):
    cost = [float(worst(eps, f * h) / worst(eps, h)) for f in (0.5, 2.0)]
    assert np.allclose(cost, expected, rtol=0.02)
    print(f"Error growth, {name}: half step {cost[0]:.3f}, double {cost[1]:.3f}")

# Orbital gradient and SCF energy excess
history = iterate(ref, 1e-8)
E_min = history[-1][0]
assert abs(E_min - E0) < 1e-9
eri_full = ao2mo.restore(1, ref._eri, D0.shape[0])
lam = np.linalg.eigvalsh(orbital_hessian(history[-1][2], history[-1][3],
                                         eri_full))[0]
assert lam > 0
print(f"Lowest orbital-Hessian eigenvalue = {lam:.4f} Eh")
print("SCF iterates: |G|/Eh, excess/Eh, quadratic law/Eh, bound/Eh")
tested, remaining_ratio = 0, []
for k, (energy, G, C, fock) in enumerate(history):
    excess = energy - E_min
    if not 1e-10 < excess < 1e-5:
        continue
    g = G.ravel()
    law = 0.5 * g @ np.linalg.solve(orbital_hessian(C, fock, eri_full), g)
    bound = g @ g / (2 * lam)
    assert abs(law / excess - 1) < 0.05
    assert excess < 1.02 * bound
    remaining_ratio.append(excess / abs(history[k - 1][0] - energy))
    tested += 1
    if tested <= 4:
        print(f"  {np.linalg.norm(g):.2e}, {excess:.2e}, {law:.2e}, {bound:.2e}")
assert tested >= 2
print(f"Largest tested (remaining error)/(last energy change) = {max(remaining_ratio):.3f}")

# Integral errors: first-order energy change and its bound
S = 0.75 * np.abs(D0).sum() ** 2
print(f"Sum |D| = {np.abs(D0).sum():.3f}, S = {S:.1f}")
print("Rounded integrals: theta/Eh, SCF change/Eh, first order/Eh, bound/Eh")
for theta in (1e-6, 1e-7, 1e-8):
    rounded = rhf_object(R0, theta)
    change = rounded.kernel(dm0=D0) - E0
    delta = ao2mo.restore(1, rounded._eri, D0.shape[0]) - eri_full
    J = np.einsum("pqrs,rs->pq", delta, D0)
    K = np.einsum("prqs,rs->pq", delta, D0)
    first = 0.5 * np.sum(D0 * (J - 0.5 * K))
    # remainder: second-order orbital response plus SCF round-off
    assert abs(change - first) < 1e5 * theta**2 + 1e-11
    assert abs(change) < S * theta
    print(f"  {theta:.0e}, {change:.3e}, {first:.3e}, {S * theta:.2e}")

# Real noise from rounded integrals: predicted step against short and long ones
theta = 1e-6


def noisy(R):
    return rhf_object(R, theta).kernel(dm0=D0) - E0


sample = np.linspace(R0 - 0.1, R0 + 0.1, 30)
errors = np.array([noisy(R) - curve(R) for R in sample])
eps_real = 0.5 * (errors.max() - errors.min())
print(f"Sampled noise half-range for theta = 1e-6 Eh: {eps_real:.2e} Eh")
centres = R0 + np.linspace(-0.03, 0.03, 8)
hg, hk = step_g(eps_real), step_k(eps_real)
rms_g, rms_k = [], []
for factor in (1 / 5, 1, 5):
    h = factor * hg
    miss = [(noisy(R + h) - noisy(R - h)) / (2 * h) - curve.deriv(1)(R)
            for R in centres]
    rms_g.append(np.sqrt(np.mean(np.square(miss))))
middle = [noisy(R) for R in centres]
for factor in (1 / 3, 1, 3):
    h = factor * hk
    miss = [(noisy(R + h) - 2 * m + noisy(R - h)) / h**2 - curve.deriv(2)(R)
            for R, m in zip(centres, middle)]
    rms_k.append(np.sqrt(np.mean(np.square(miss))))
assert rms_g[1] < min(rms_g[0], rms_g[2])
assert rms_k[1] < min(rms_k[0], rms_k[2])
print(f"Gradient rms error, Eh/bohr, h = {hg:.4f} bohr times 1/5, 1, 5:")
print("  " + ", ".join(f"{x:.2e}" for x in rms_g))
print(f"Curvature rms error, Eh/bohr^2, h = {hk:.4f} bohr times 1/3, 1, 3:")
print("  " + ", ".join(f"{x:.2e}" for x in rms_k))

# Thresholds from target errors, then SCF runs made with those thresholds
for name, target in (("gradient", 1e-5), ("curvature", 1e-4)):
    if name == "gradient":
        eps = target**1.5 * np.sqrt(8 / (9 * M3))
        h = step_g(eps)
    else:
        eps = 3 * target**2 / (4 * M4)
        h = step_k(eps)
    gstop, theta_need = np.sqrt(lam * eps), eps / (2 * S)
    low, mid, high = [iterate(rhf_object(R, theta_need), gstop)[-1][0]
                      for R in (R0 - h, R0, R0 + h)]
    if name == "gradient":
        error = abs((high - low) / (2 * h) - d1)
    else:
        error = abs((high - 2 * mid + low) / h**2 - d2)
    assert error < 1.02 * target
    unit = "Eh/bohr" if name == "gradient" else "Eh/bohr^2"
    print(f"Target {name} error {target:.0e} {unit}:")
    print(f"  eps = {eps:.2e} Eh, h = {h:.5f} bohr = {h * PM_PER_BOHR:.3f} pm")
    print(f"  |G| threshold = {gstop:.2e} Eh, theta = {theta_need:.2e} Eh")
    print(f"  error found with these thresholds = {error:.2e} {unit}")

print("OK")
```

Running it gives:

```
HF molecule RHF/6-31G, R0 = 1.74 bohr, E = -99.983425 Eh
E' = -0.000100 Eh/bohr (analytic -0.000100)
E'' = 0.61975 Eh/bohr^2
E''' = -2.3290 Eh/bohr^3, E'''' = 8.557 Eh/bohr^4
Scan: eps/Eh | gradient h/bohr, error | curvature h/bohr, error
  1e-10 | 0.00051, 2.97e-07 | 0.00486, 3.38e-05
  1e-09 | 0.00109, 1.38e-06 | 0.00866, 1.07e-04
  1e-08 | 0.00234, 6.40e-06 | 0.01539, 3.38e-04
  1e-07 | 0.00505, 2.97e-05 | 0.02736, 1.07e-03
  1e-06 | 0.01088, 1.38e-04 | 0.04864, 3.38e-03
Fitted powers of eps: gradient 0.3333, curvature 0.2500
Formula steps at eps = 1e-6 Eh: gradient 0.01088, curvature 0.04867 bohr
Error growth, gradient: half step 1.417, double 1.667
Error growth, curvature: half step 2.124, double 2.134
Lowest orbital-Hessian eigenvalue = 1.7897 Eh
SCF iterates: |G|/Eh, excess/Eh, quadratic law/Eh, bound/Eh
  7.09e-03, 6.03e-06, 6.04e-06, 1.40e-05
  3.74e-03, 1.73e-06, 1.73e-06, 3.90e-06
  2.00e-03, 5.03e-07, 5.03e-07, 1.12e-06
  1.08e-03, 1.48e-07, 1.48e-07, 3.26e-07
Largest tested (remaining error)/(last energy change) = 0.422
Sum |D| = 15.622, S = 183.0
Rounded integrals: theta/Eh, SCF change/Eh, first order/Eh, bound/Eh
  1e-06, 6.231e-06, 6.231e-06, 1.83e-04
  1e-07, -4.763e-07, -4.763e-07, 1.83e-05
  1e-08, -1.222e-07, -1.222e-07, 1.83e-06
Sampled noise half-range for theta = 1e-6 Eh: 4.71e-06 Eh
Gradient rms error, Eh/bohr, h = 0.0182 bohr times 1/5, 1, 5:
  5.98e-04, 1.78e-04, 3.27e-03
Curvature rms error, Eh/bohr^2, h = 0.0717 bohr times 1/3, 1, 3:
  1.23e-02, 4.36e-03, 3.41e-02
Target gradient error 1e-05 Eh/bohr:
  eps = 1.95e-08 Eh, h = 0.00293 bohr = 0.155 pm
  |G| threshold = 1.87e-04 Eh, theta = 5.34e-11 Eh
  error found with these thresholds = 3.32e-06 Eh/bohr
Target curvature error 1e-04 Eh/bohr^2:
  eps = 8.76e-10 Eh, h = 0.00837 bohr = 0.443 pm
  |G| threshold = 3.96e-05 Eh, theta = 2.39e-12 Eh
  error found with these thresholds = 5.04e-05 Eh/bohr^2
OK
```
